# Counting the dipole lines of a closed-shell ion: spherical, cubic and tetragonal symmetry

## Premises and result

In an ionic model of CaF₂ the calcium ion is Ca²⁺, with a filled 2p shell and an empty 3d shell. Absorption at the L₂,₃ edges takes it from $2p^6 3d^0$ to $2p^5 3d^1$. The final configuration has six places for the hole and ten for the electron, hence 60 states.

The ground state consists of closed shells, so it is invariant under all rotations and has even parity. Write $D_q$ for the component of the electric dipole operator along $q=x,y,z$. Because $|0\rangle$ is invariant, the state $D_q|0\rangle$ transforms as the coordinate $q$. A final level can therefore be reached only if it transforms as one or more of the coordinates.

An **allowed line** here means one final energy level of this kind, with its degenerate partners counted once. Levels that symmetry does not force together are taken to have different energies. An accidental coincidence of energies, or an accidentally vanishing matrix element, lowers the number of separate lines. The counts are thus upper bounds, reached when neither accident occurs.

| Symmetry at the ion | Transformation of the allowed levels | Allowed lines |
|---|---|---|
| spherical | $J=1$, odd | 3 |
| cubic, $O_h$ | $T_{1u}$ | 7 |
| tetragonal, $D_{4h}$ | $A_{2u}$ (along $z$) and $E_u$ (along $x,y$) | 7 + 15 = 22 |

Two derivations follow. The first forms the $J$ levels and reduces them with group characters. The second counts uncoupled product states by their behaviour under a few rotations.

## The site in a strained CaF₂ film

Place a Ca ion at the origin, with axes along the cubic cell edges. In fluorite its eight F neighbours lie at

$$
\mathbf r=\frac a4(\pm1,\pm1,\pm1),
$$

with all sign combinations. They are the corners of a cube, and the site symmetry in the crystal is $O_h$. With the compiled lattice constant $a=$ 5.466 Å (Råsander 2015, temperature not stated), the Ca–F distance is $\sqrt3\,a/4=$ 2.37 Å.

For the tetragonal case take a model gate-insulator film of CaF₂ with its normal along $z=[001]$. Its in-plane strain has the assumed value $\epsilon=$ 1 percent in both directions. The interior is treated as a homogeneously strained crystal whose top surface is free of stress. The condition $\sigma_{zz}=0$ reads

$$
C_{11}\epsilon_\perp+2C_{12}\epsilon=0,
\qquad
\epsilon_\perp=-\frac{2C_{12}}{C_{11}}\epsilon .
$$

The compiled constants $C_{11}=$ 164 GPa and $C_{12}=$ 44 GPa (Råsander 2015, temperature not stated) give $\epsilon_\perp=$ −0.537 percent. The cell edges become $a_\parallel=a(1+\epsilon)=$ 5.52 Å and $c=a(1+\epsilon_\perp)=$ 5.44 Å.

Each operation of $D_{4h}$ maps $z$ to $\pm z$ and maps the $xy$ plane to itself. It commutes with this strain and therefore remains a symmetry. The other operations of $O_h$ carry the $z$ axis into the $x$ or $y$ axis, and they no longer map the eight neighbours onto themselves when $c\ne a_\parallel$. The angle $\theta$ between a Ca–F direction and $z$ shows the change:

$$
\cos^2\theta=\frac{c^2}{2a_\parallel^2+c^2},
\qquad
P_2(\cos\theta)=\frac{3\cos^2\theta-1}{2}
=\frac{c^2-a_\parallel^2}{2a_\parallel^2+c^2}.
$$

This quantity is the same for all eight neighbours. It vanishes for the cube and equals −0.0102 in the model film. The site symmetry of the film is thus $D_{4h}$.

## First derivation: levels and characters

### From terms to levels

A closed shell with one electron removed transforms as the complex conjugate of the removed electron's representation. Rotation characters are real, so the $2p^5$ hole has the angular momenta of a single p electron, $l=1$ and $s=1/2$. The 3d electron has $l=2$ and $s=1/2$. The two shells are different, so the Pauli principle removes no term. Coupling gives

$$
L=1,2,3,\qquad S=0,1,
$$

and the terms and their levels are

$$
{}^1P_1,\quad {}^1D_2,\quad {}^1F_3,\quad
{}^3P_{0,1,2},\quad {}^3D_{1,2,3},\quad {}^3F_{2,3,4}.
$$

These are 12 levels. Let $n_J$ be the number with angular momentum $J$. Then

$$
(n_0,n_1,n_2,n_3,n_4)=(1,3,4,3,1),
$$

and $\sum_J(2J+1)n_J=$ 60, as required. The parity of the configuration is $(-1)^{5}(-1)^{2}=-1$, so all states are odd.

In spherical symmetry the coordinates form an odd representation with $J=1$. The allowed levels are those that grow out of ${}^1P_1$, ${}^3P_1$ and ${}^3D_1$. There are 3 of them. Spin–orbit coupling may mix these three, but mixing leaves their number unchanged.

### Reduction in the cubic group

The group $O_h$ is the product of the rotation group $O$ with inversion. Since all final states are odd, it suffices to reduce under $O$ and add the subscript $u$. The character of a level $J$ for a rotation by $\alpha$ is

$$
\chi_J(\alpha)=\sum_{M=-J}^{J}e^{-iM\alpha}
=\frac{\sin[(J+\frac12)\alpha]}{\sin(\alpha/2)} .
$$

The classes of $O$ are the identity, eight rotations $C_3$ by $\pm2\pi/3$, three rotations $C_2$ by $\pi$ about cube axes, six rotations $C_4$ by $\pm\pi/2$, and six rotations $C_2'$ by $\pi$ about face diagonals. The characters of the irreducible representations are:

| | $1$ | $8C_3$ | $3C_2$ | $6C_4$ | $6C_2'$ |
|---|---:|---:|---:|---:|---:|
| $A_1$ | 1 | 1 | 1 | 1 | 1 |
| $A_2$ | 1 | 1 | 1 | −1 | −1 |
| $E$ | 2 | −1 | 2 | 0 | 0 |
| $T_1$ | 3 | 0 | −1 | 1 | −1 |
| $T_2$ | 3 | 0 | −1 | −1 | 1 |

The coordinates $(x,y,z)$ transform as $T_1$ under $O$ and as $T_{1u}$ under $O_h$. Evaluating $\chi_J$ and comparing it with these rows gives the content of each level:

| $J$ | $n_J$ | $\chi_J(2\pi/3)$ | $\chi_J(\pi)$ | $\chi_J(\pi/2)$ | Content in $O_h$ |
|---:|---:|---:|---:|---:|---|
| 0 | 1 | 1 | 1 | 1 | $A_{1u}$ |
| 1 | 3 | 0 | −1 | 1 | $T_{1u}$ |
| 2 | 4 | −1 | 1 | −1 | $E_u+T_{2u}$ |
| 3 | 3 | 1 | −1 | −1 | $A_{2u}+T_{1u}+T_{2u}$ |
| 4 | 1 | 0 | 1 | 1 | $A_{1u}+E_u+T_{1u}+T_{2u}$ |

Weighting each character by $n_J$ gives the character $X$ of the whole configuration:

$$
X(2\pi/3)=1+0-4+3+0=0,\qquad
X(\pi)=1-3+4-3+1=0,
$$

$$
X(\pi/2)=1+3-4-3+1=-2 .
$$

The orthogonality theorem for characters states that a representation $\Gamma$ occurs

$$
m_\Gamma=\frac1{|G|}\sum_{g\in G}\chi_\Gamma(g)^*X(g)
$$

times, where $|G|$ is the number of group elements. For $O$ this number is 24. The only nonzero contributions come from the identity and the six $C_4$ rotations, so

$$
m_{T_1}=\frac{3X(0)+6X(\pi/2)}{|O|},\qquad
m_{T_2}=\frac{3X(0)-6X(\pi/2)}{|O|}.
$$

With the other representations treated in the same way, the configuration reduces to

$$
2A_{1u}+3A_{2u}+5E_u+7T_{1u}+8T_{2u}.
$$

The cubic ion has 7 allowed lines. Three of the $T_{1u}$ representations come from $J=1$, three from $J=3$ and one from $J=4$.

### Reduction in the tetragonal group

The rotation group $D_4$ has eight elements: the identity, $C_2$ about $z$, two $C_4$ rotations about $z$, and four rotations by $\pi$ about horizontal axes. The coordinate $z$ belongs to $A_2$, with characters $(1,1,1,-1)$ in this order. The pair $(x,y)$ belongs to $E$, with characters $(2,-2,0,0)$. Since $X(\pi)=0$,

$$
m_{A_2}=\frac{X(0)+2X(\pi/2)}8=7,
\qquad
m_E=\frac{2X(0)}8=15.
$$

Restoring parity turns these into $A_{2u}$ and $E_u$. Their sum is 22 allowed lines.

The growth from cubic to tetragonal symmetry has two sources. Each cubic $T_{1u}$ level splits into $A_{2u}+E_u$. Each $T_{2u}$ level, forbidden in the cube, splits into $B_{2u}+E_u$ and contributes a newly allowed $E_u$ level. The total is therefore $2m_{T_1}+m_{T_2}=$ 22.

## Second derivation: uncoupled states and rotations

### Counting by angular-momentum projection

This derivation starts again from the product states

$$
|m_h,\sigma_h;m_d,\sigma_d\rangle,
\qquad m_h=-1,0,1,\quad m_d=-2,\ldots,2,\quad
\sigma_h,\sigma_d=\pm\tfrac12 .
$$

The labels $m_h,\sigma_h$ are the projections carried by the hole configuration, which are the negatives of those of the removed electron. The total projection is $M=m_h+m_d+\sigma_h+\sigma_d$.

Let $K(M_L)$ count the orbital products with $m_h+m_d=M_L$. Direct enumeration gives

$$
K(0)=3,\quad K(\pm1)=3,\quad K(\pm2)=2,\quad K(\pm3)=1 .
$$

The two spins give a total projection 0 in two ways and each of $\pm1$ in one way. Hence the number of product states with projection $M$ is

$$
N(M)=2K(M)+K(M-1)+K(M+1),
$$

with these values:

| $\lvert M\rvert$ | 0 | 1 | 2 | 3 | 4 |
|---|---:|---:|---:|---:|---:|
| $N(M)$ | 12 | 11 | 8 | 4 | 1 |

### Spherical symmetry

A level with angular momentum $J$ supplies one state for each $M$ from $-J$ to $J$. Levels with $J\ge1$ contribute to $N(1)$, and those with $J\ge2$ contribute to $N(2)$. Their difference leaves the levels with $J=1$:

$$
N(1)-N(2)=3.
$$

All states are odd under inversion, so these are the allowed levels.

### Tetragonal symmetry, light polarised in the plane

Let $Z$ be the rotation by $\pi/2$ about $z$, and $R$ the rotation by $\pi$ about $x$. A state of projection $M$ obeys

$$
Z|M\rangle=e^{-iM\pi/2}|M\rangle .
$$

The combination $x+iy$ has the eigenvalue $-i$ under $Z$. The states with this eigenvalue have $M=1$ or $M=-3$, and their number is

$$
N(1)+N(-3)=15.
$$

The rotation $R$ reverses the $z$ axis, so $RZR^{-1}=Z^{-1}$. It turns a state with eigenvalue $-i$ into one with eigenvalue $+i$ and the same energy. Each state in the first set thus belongs to a doublet that transforms as $(x,y)$, and each such doublet contains one state of the first set. There are 15 allowed doublets.

### Tetragonal symmetry, light polarised along the axis

The coordinate $z$ is unchanged by $Z$ and changes sign under $R$. States unchanged by $Z$ have $M=0$ or $M=\pm4$. Their number is

$$
N(0)+N(4)+N(-4)=14.
$$

Apart from a phase, $R$ reverses all four projections in a product state. The hole spin $\sigma_h=\pm1/2$ changes, so no product state is mapped onto a multiple of itself. The total angular momentum is an integer, hence $R^2=1$. The states therefore fall into pairs $u,Ru$, and each pair provides the combinations

$$
u+Ru\quad\text{(even)},\qquad u-Ru\quad\text{(odd)} .
$$

Half of the states are odd under $R$ and transform as $z$. This gives 7 allowed singlets. Together with the doublets there are 22 tetragonal lines.

### Cubic symmetry

Let $v$ be an energy eigenstate that transforms as $z$ under the tetragonal rotations. Let $C$ be the rotation by $2\pi/3$ about $[111]$ that carries $z\to x\to y\to z$. Define

$$
v_z=v,\qquad v_x=Cv,\qquad v_y=C^2v .
$$

Each rotation $g$ in $O$ carries the direction $z$ to plus or minus one cube axis. It can be written as $g=C^k h$, where $h$ belongs to $D_4$ and $hv=\pm v$ with the same sign as $hz=\pm z$. Therefore $gv$ is plus or minus the state assigned to the axis $gz$. Applying the same argument to $gC^k$ shows that $v_x,v_y,v_z$ transform as $x,y,z$.

The three states are independent: each is unchanged by the rotation by $\pi$ about its own axis and reversed by those about the other two. In a cubic ion they have one common energy. Conversely, each triplet that transforms as $(x,y,z)$ contains one state that transforms as $z$. The number of cubic triplets hence equals the number of $z$-like states already found, namely 7.

The remaining multiplicities follow from the same counts. Write $m_{A_1},m_{A_2},m_E,m_{T_1},m_{T_2}$ for them. Sorting states by the eigenvalues $-i$, $1$ and $-1$ of $Z$ gives

$$
m_{T_1}+m_{T_2}=N(1)+N(-3),
$$

$$
m_{A_1}+m_E+m_{T_1}=N(0)+2N(4),
\qquad
m_{A_2}+m_E+m_{T_2}=2N(2).
$$

The counts $N(M)$ hold for any quantisation axis. Along $[111]$, states unchanged by $C$ have $M=0$ or $\pm3$. One such state occurs in each $A_1,A_2,T_1,T_2$ and none in $E$, so

$$
m_{A_1}+m_{A_2}+m_{T_1}+m_{T_2}=N(0)+2N(3).
$$

With $m_{T_1}=$ 7, these four equations give $m_{T_2}=$ 8, $m_E=$ 5, $m_{A_1}=$ 2 and $m_{A_2}=$ 3. This is the reduction obtained from characters.

## What each route assumes

**Both routes** assume a closed-shell ground state, electric-dipole absorption and a final space consisting of $2p^53d^1$ alone. Ligand-hole configurations and other final shells are outside that space. The effective Hamiltonian has the stated site symmetry. The strength and sign of the crystal field do not enter, so the cubic count holds equally for an eightfold cube and a sixfold octahedron.

**The first route** also uses the complete list of $LS$ terms and the orthogonality of characters. The terms serve as a basis for counting. Neither $L$ nor $S$ needs to be conserved by the Hamiltonian.

**The second route** uses additive projections, the half-integer spin of the hole and the action of a few rotations. It needs neither a term list nor the orthogonality theorem.

The full counts require a Hamiltonian that mixes spin and orbital motion. If spin–orbit coupling is absent from both shells, total spin is conserved and the dipole operator reaches singlets alone. The singlet terms are ${}^1P$, ${}^1D$ and ${}^1F$. Replacing $J$ by $L$ in the cubic content table leaves $2T_{1u}+2T_{2u}$ among their triplets. The allowed numbers become 1 in spherical, 2 in cubic and 6 in tetragonal symmetry.

The interaction between hole and electron matters as well. Suppose it is absent, the 2p hole has two spin–orbit energies, and the 3d electron has two cubic crystal-field energies with no spin–orbit coupling of its own. Each final energy is then a sum of one hole energy and one electron energy. At most four different line energies remain, although symmetry allows 7 levels.